# The Polarization Quantum of Wurtzite GaN along the c Axis: a program that tests the result

```python
"""Polarization quantum of a wurtzite lattice along c.

Result under test: P_q = e*c/Omega = 2*e/(sqrt(3)*a**2), about 1.82 C/m^2
for a = 3.19 angstrom. Here e is the elementary charge, a and c are the
lattice parameters and Omega is the cell volume.
A two-site model of coupled chains tests the electronic origin of the quantum.
Model symbols: k is the wave number along c times c; lam is the loop parameter;
f is the basal-plane dispersion; Wannier centres are in units of c.
The model has round parameters and is not a band structure of GaN.
"""
import itertools
import numpy as np
from scipy import constants as const

A_LATTICE = 3.19                       # angstrom
TO_SI = const.e / const.angstrom**2    # e/angstrom^2 to C/m^2
HOP, DIMER, STAGGER, BASAL = 1.0, 0.5, 1.0, 0.2   # eV


def lattice(a, c):
    return np.array([[a, 0, 0], [-a / 2, np.sqrt(3) * a / 2, 0], [0, 0, c]])


def smallest_step(values):
    """Smallest nonzero magnitude in a list of polarization changes."""
    magnitudes = np.abs(np.asarray(values))
    return magnitudes[magnitudes > 1e-9].min()


# Quantum from the closed formula, against enumeration of lattice vectors.
area = np.sqrt(3) / 2 * A_LATTICE**2
quantum = 1 / area
quantum_si = quantum * TO_SI
trial_heights = (5.0, 5.5)
enumerated = []
for height in trial_heights:
    cell = lattice(A_LATTICE, height)
    volume = abs(np.linalg.det(cell))
    changes = [(np.array(n) @ cell)[2] / volume
               for n in itertools.product(range(-2, 3), repeat=3)]
    enumerated.append(smallest_step(changes))
    ratios = np.array(changes) / quantum
    assert np.allclose(ratios, np.round(ratios), atol=1e-10)
assert np.allclose(enumerated, quantum, rtol=1e-12)
assert abs(quantum_si - 1.82) < 0.005

# The same conversion by way of atomic units.
bohr = const.physical_constants["Bohr radius"][0]
a_bohr = A_LATTICE * const.angstrom / bohr
cell_au = lattice(a_bohr, 10.0)
quantum_au = 10.0 / np.linalg.det(cell_au)
assert np.isclose(quantum_au * const.e / bohr**2, quantum_si, rtol=1e-10)

# Point-charge wurtzite cell: valence ions and doubly occupied centres.
height = trial_heights[0]
volume = np.linalg.det(lattice(A_LATTICE, height))
ion_charge = np.array([3, 3, 5, 5])
ion_z = height * np.array([0, 0.5, 0.375, 0.875])
pair_z = np.repeat(ion_z[2:], 4)
assert ion_charge.sum() == 2 * len(pair_z)


def cell_polarization(ion_shift, pair_shift):
    ions = ion_charge @ (ion_z + height * np.array(ion_shift))
    pairs = pair_z.copy()
    pairs[0] += height * pair_shift
    return (ions - 2 * pairs.sum()) / volume


start = cell_polarization((0, 0, 0, 0), 0)
pair_changes = [cell_polarization((0, 0, 0, 0), s) - start
                for s in range(-2, 3)]
all_changes = [cell_polarization(m, s) - start
               for m in itertools.product((-1, 0, 1), repeat=4)
               for s in range(-2, 3)]
pair_step = smallest_step(pair_changes)
ion_pair_step = smallest_step(all_changes)
assert np.isclose(pair_step, 2 * quantum)
assert np.isclose(ion_pair_step, quantum)


def matrix(diagonal, upper):
    diagonal, upper = np.broadcast_arrays(diagonal, upper)
    result = np.empty(upper.shape + (2, 2), complex)
    result[..., 0, 0], result[..., 1, 1] = diagonal, -diagonal
    result[..., 0, 1], result[..., 1, 0] = upper, np.conj(upper)
    return result


def hamiltonian(k, lam, f, offset=0.0):
    strong = HOP + DIMER * np.cos(lam)
    weak = HOP - DIMER * np.cos(lam)
    upper = strong * np.exp(0.5j * k) + weak * np.exp(-0.5j * k)
    return matrix(STAGGER * np.sin(lam) + BASAL * f + offset, upper)


def centre_rate(k, lam, f, offset=0.0):
    """Adiabatic displacement rate of the lower band, and the band gap."""
    energy, state = np.linalg.eigh(hamiltonian(k, lam, f, offset))
    strong = HOP + DIMER * np.cos(lam)
    weak = HOP - DIMER * np.cos(lam)
    d_k = matrix(0.0 * (k + lam + f), 0.5j * (
        strong * np.exp(0.5j * k) - weak * np.exp(-0.5j * k)))
    d_lam = matrix(STAGGER * np.cos(lam),
                   -2j * DIMER * np.sin(lam) * np.sin(k / 2))
    low, high = state[..., 0], state[..., 1]
    left = np.einsum("...i,...ij,...j->...", low.conj(), d_k, high)
    right = np.einsum("...i,...ij,...j->...", high.conj(), d_lam, low)
    gap = energy[..., 1] - energy[..., 0]
    return 2 * np.imag(left * right) / gap**2, gap


def berry_centre(lam, f, points=240):
    """Wannier centre modulo 1; sites lie at heights 0 and 1/2."""
    k = 2 * np.pi * np.arange(points) / points
    lam, f = np.asarray(lam)[..., None], np.asarray(f)[..., None]
    low = np.linalg.eigh(hamiltonian(k, lam, f))[1][..., 0]
    last = low[..., :1, :] * np.array([1, -1])
    following = np.concatenate([low[..., 1:, :], last], axis=-2)
    overlap = np.sum(low.conj() * following, axis=-1)
    return -np.angle(np.prod(overlap, axis=-1)) / (2 * np.pi)


# Berry-phase centre against the projected position in a finite chain.
lam_test, f_test, cells = 0.7, 0.7, 40
site_energy = STAGGER * np.sin(lam_test) + BASAL * f_test
hops = np.tile([HOP + DIMER * np.cos(lam_test),
                HOP - DIMER * np.cos(lam_test)], cells)[:-1]
chain = np.diag(np.tile([site_energy, -site_energy], cells))
chain = chain + np.diag(hops, 1) + np.diag(hops, -1)
occupied = np.linalg.eigh(chain)[1][:, :cells]
site_z = np.arange(2 * cells) / 2
centres = np.linalg.eigvalsh(occupied.T @ (site_z[:, None] * occupied))
middle = centres[15:25]
chain_centre = middle[5] % 1
berry_value = float(berry_centre(lam_test, f_test, 800)) % 1
mismatch = chain_centre - berry_value
assert abs(mismatch - round(mismatch)) < 1e-4
assert np.allclose(np.diff(middle), 1, atol=1e-5)

# Adiabatic current over closed loops, averaged over the basal plane.
basal_k = 2 * np.pi * np.arange(6) / 6
k1, k2 = np.meshgrid(basal_k, basal_k)
f_mesh = (np.cos(k1) + np.cos(k2) + np.cos(k1 + k2)).ravel()
grid = 2 * np.pi * np.arange(64) / 64
k_grid = grid[None, None, :]
lam_grid = grid[:, None, None]
f_grid = f_mesh[None, :, None]
rate, gaps = centre_rate(k_grid, lam_grid, f_grid)
loop_shift = 2 * np.pi * rate.mean()
rate_zero, gaps_zero = centre_rate(k_grid, lam_grid, f_grid, offset=2.0)
zero_shift = 2 * np.pi * rate_zero.mean()
assert gaps.min() > 0.5 and gaps_zero.min() > 0.5
assert abs(loop_shift - 1) < 1e-7
assert abs(zero_shift) < 1e-7

# Tracked centres against the current, over a quarter and over all of the loop.
lam_track = np.linspace(0, 2 * np.pi, 41)
track = np.unwrap(berry_centre(lam_track[:, None], f_mesh[None, :]),
                  axis=0, period=1)
quarter_track = np.mean(track[10] - track[0])
nodes, weights = np.polynomial.legendre.leggauss(24)
quarter_lam = (nodes + 1) * np.pi / 4
quarter_rate = centre_rate(k_grid, quarter_lam[:, None, None], f_grid)[0]
quarter_current = np.pi / 4 * weights @ quarter_rate.mean(axis=(1, 2))
assert abs(quarter_track - quarter_current) < 1e-3
assert np.allclose(track[-1] - track[0], 1, atol=1e-8)

# Effect of rounding the lattice parameter to two decimals.
a_low, a_high = A_LATTICE - 0.005, A_LATTICE + 0.005
q_at_low = height / np.linalg.det(lattice(a_low, height)) * TO_SI
q_at_high = height / np.linalg.det(lattice(a_high, height)) * TO_SI
relative_change = (q_at_high - q_at_low) / quantum_si
assert np.isclose(relative_change, -2 * (a_high - a_low) / A_LATTICE,
                  rtol=1e-4)

print(f"lattice parameter a: {A_LATTICE:.2f} angstrom")
print(f"basal cell area: {area:.4f} angstrom^2")
print(f"single-charge quantum: {quantum:.5f} e/angstrom^2")
print(f"conversion of 1 e/angstrom^2: {TO_SI:.5f} C/m^2")
print(f"single-charge quantum: {quantum_si:.4f} C/m^2")
for height, value in zip(trial_heights, enumerated):
    print(f"enumerated quantum at trial c = {height:.1f} angstrom: "
          f"{value * TO_SI:.4f} C/m^2")
print(f"spacing from electron pairs alone: {pair_step * TO_SI:.4f} C/m^2")
print(f"spacing with ions relabelled too: {ion_pair_step * TO_SI:.4f} C/m^2")
print(f"quantum at a = {a_low:.3f} angstrom: {q_at_low:.4f} C/m^2")
print(f"quantum at a = {a_high:.3f} angstrom: {q_at_high:.4f} C/m^2")
print(f"relative change across that range: {100 * relative_change:.3f} percent")
print(f"model mean hopping t: {HOP:.1f} eV")
print(f"model hopping modulation delta: {DIMER:.1f} eV")
print(f"model site-energy amplitude Delta: {STAGGER:.1f} eV")
print(f"model basal coupling g: {BASAL:.1f} eV")
print(f"finite-chain test: lambda = {lam_test:.1f} rad, f = {f_test:.1f}")
print(f"finite-chain Wannier centre: {chain_centre:.5f} c")
print(f"Berry-phase Wannier centre: {berry_value:.5f} c")
print(f"quarter-loop shift, tracked centre: {quarter_track:.4f} c")
print(f"quarter-loop shift, adiabatic current: {quarter_current:.4f} c")
print(f"smallest direct gap on pumping loop: {gaps.min():.3f} eV")
print(f"full-loop shift: {loop_shift:.6f} c")
print(f"site-energy offset of second loop: {2.0:.1f} eV")
print(f"smallest direct gap on second loop: {gaps_zero.min():.3f} eV")
print(f"second-loop shift magnitude: {abs(zero_shift):.6f} c")
print(f"one-spin polarization change on pumping loop: "
      f"{-loop_shift * quantum_si:.4f} C/m^2")
print("finished without a failed check")
```

Printed output:

```
lattice parameter a: 3.19 angstrom
basal cell area: 8.8128 angstrom^2
single-charge quantum: 0.11347 e/angstrom^2
conversion of 1 e/angstrom^2: 16.02177 C/m^2
single-charge quantum: 1.8180 C/m^2
enumerated quantum at trial c = 5.0 angstrom: 1.8180 C/m^2
enumerated quantum at trial c = 5.5 angstrom: 1.8180 C/m^2
spacing from electron pairs alone: 3.6360 C/m^2
spacing with ions relabelled too: 1.8180 C/m^2
quantum at a = 3.185 angstrom: 1.8237 C/m^2
quantum at a = 3.195 angstrom: 1.8123 C/m^2
relative change across that range: -0.627 percent
model mean hopping t: 1.0 eV
model hopping modulation delta: 0.5 eV
model site-energy amplitude Delta: 1.0 eV
model basal coupling g: 0.2 eV
finite-chain test: lambda = 0.7 rad, f = 0.7
finite-chain Wannier centre: 0.39481 c
Berry-phase Wannier centre: 0.39481 c
quarter-loop shift, tracked centre: 0.2507 c
quarter-loop shift, adiabatic current: 0.2507 c
smallest direct gap on pumping loop: 0.800 eV
full-loop shift: 1.000000 c
site-energy offset of second loop: 2.0 eV
smallest direct gap on second loop: 1.400 eV
second-loop shift magnitude: 0.000000 c
one-spin polarization change on pumping loop: -1.8180 C/m^2
finished without a failed check
```
